# The Hanle Curve in Two-Dimensional Channels: g-Factor, Lifetime and Spin-Valley Coupling: a numerical check

```python
"""Hanle effect of optically oriented spins in a two-dimensional channel.

Result under test, for spins pumped along z and a field B along x:
    S_z(B) = S_z(0) / (1 + (B/B_half)^2)
    B_half = hbar / (|g| mu_B sqrt(T_z T_y))
T_z, T_y : effective lifetimes of the z and y spin components, including
           carrier removal; for T_z = T_y = T_s the root is simply T_s.
With a spin splitting hbar*w_so of opposite sign in two valleys and a valley
change rate 1/tau_v:  T_z = T,  1/T_y = 1/T + w_so^2 / (1/T + 2/tau_v).
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

hbar, e, kB, m0 = const.hbar, const.e, const.k, const.m_e
muB = const.physical_constants["Bohr magneton"][0]
rng = np.random.default_rng(12345)


def half_width_formula(g, T_z, T_y):
    return hbar / (abs(g) * muB * np.sqrt(T_z * T_y))


def in_plane_lifetime(T, w_so, tau_v):
    return 1 / (1 / T + w_so**2 / (1 / T + 2 / tau_v))


def find_half_width(signal, upper):
    zero_field = signal(0.0)
    return brentq(lambda B: signal(B) / zero_field - 0.5, 0.0, upper,
                  xtol=1e-13, rtol=1e-12)


# --- Isotropic curve: average of the precessing spin over its age
for x in (0.3, 1.0, 2.5):
    average = quad(lambda t: np.exp(-t) * np.cos(x * t), 0, 45, limit=300)[0]
    assert abs(average - 1 / (1 + x**2)) < 1e-8

# --- Anisotropic curve: steady state of a spin-1/2 density matrix
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
one = np.eye(2)
g_test, removal = -0.44, 0.5e9
noise = (0.05e9, 0.10e9, 0.40e9)     # random-field rates along x, y, z


def density_matrix_signal(B):
    H = g_test * muB * B * sx / (2 * hbar)
    L = -1j * (np.kron(H, one) - np.kron(one, H.T))
    for rate, s in zip(noise, (sx, sy, sz)):
        L = L + rate * (np.kron(s, s.T) - np.eye(4))
    L = L - removal * np.eye(4)
    source = removal * ((one + sz) / 2).reshape(4)
    rho = np.linalg.solve(L, -source).reshape(2, 2)
    return np.trace(sz @ rho).real


Tz_test = 1 / (removal + 2 * (noise[0] + noise[1]))
Ty_test = 1 / (removal + 2 * (noise[0] + noise[2]))
width_dm = find_half_width(density_matrix_signal, 1.0)
width_dm_formula = half_width_formula(g_test, Tz_test, Ty_test)
assert abs(width_dm / width_dm_formula - 1) < 1e-7
assert abs(density_matrix_signal(0.0) - removal * Tz_test) < 1e-9
for ratio in (0.5, 3.0):
    value = density_matrix_signal(ratio * width_dm_formula)
    assert abs(value / (removal * Tz_test) - 1 / (1 + ratio**2)) < 1e-7


# --- Spin-valley coupling: individual spins with random valley changes
def random_walk_signal(w_L, w_so, flip_rate, T, number):
    """Mean S_z at the random moment of removal, starting from S_z = 1."""
    spin = np.tile([0.0, 0.0, 1.0], (number, 1))
    valley = rng.choice([-1.0, 1.0], number)
    life = rng.exponential(T, number)
    total, total_sq = 0.0, 0.0
    speed = np.hypot(w_L, w_so)
    while len(life):
        wait = rng.exponential(1 / flip_rate, len(life))
        dt = np.minimum(wait, life)
        axis = np.column_stack([np.full(len(life), w_L / speed),
                                np.zeros(len(life)), valley * w_so / speed])
        c = np.cos(speed * dt)[:, None]
        s = np.sin(speed * dt)[:, None]
        along = np.sum(axis * spin, axis=1)[:, None]
        spin = spin * c + np.cross(axis, spin) * s + axis * along * (1 - c)
        ended = life <= wait
        total += spin[ended, 2].sum()
        total_sq += (spin[ended, 2]**2).sum()
        keep = ~ended
        spin, valley = spin[keep], -valley[keep]
        life = life[keep] - wait[keep]
    mean = total / number
    return mean, np.sqrt((total_sq / number - mean**2) / number)


walk, walk_error = random_walk_signal(2.0, 8.0, 10.0, 1.0, 200000)
walk_formula = 1 / (1 + 2.0**2 * in_plane_lifetime(1.0, 8.0, 0.1))
assert walk_error < 0.003
assert abs(walk - walk_formula) < 4.5 * walk_error

# --- Resident carriers: random replacement acts as an extra loss rate
electrons, replace_rate, relax_rate = 400, 1.0, 2.0
flip_rate = relax_rate / 2            # a flip changes the spin by two units
events = 400000
is_replace = rng.random(events) < replace_rate / (replace_rate + flip_rate)
chosen = rng.integers(0, electrons, events)
pool = [1 if k % 3 else -1 for k in range(electrons)]
spin_sum, accumulated, counted = sum(pool), 0, 0
for k, (swap, i) in enumerate(zip(is_replace.tolist(), chosen.tolist())):
    new = 1 if swap else -pool[i]
    spin_sum += new - pool[i]
    pool[i] = new
    if k >= 10000:
        accumulated += spin_sum
        counted += 1
pool_polarisation = accumulated / counted / electrons
pool_formula = replace_rate / (replace_rate + relax_rate)
assert abs(pool_polarisation - pool_formula) < 0.01   # about five std errors


# --- Worked example: rough values for an n-type MoS2 monolayer at 5 K
g, tau_s, splitting, tau_v = 2.0, 3e-9, 3e-3 * e, 0.1e-12
density, mass, temperature = 1e17, 0.45 * m0, 5.0
absorbed, photon, intensity = 0.05, 1.9 * e, 0.5e7      # intensity in W/m^2
spot, tilt = 20e-6, np.radians(2.0)
w_so = splitting / hbar


def cross_matrix(v):
    return np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]], [-v[1], v[0], 0]])


def valley_matrix(B, loss, w, t_v, angle=0.0):
    """Rate matrix for the spin vectors of both valleys."""
    larmor = g * muB * B / hbar * np.array([np.cos(angle), 0, np.sin(angle)])
    unit = np.eye(3)
    blocks = [cross_matrix(larmor + np.array([0, 0, s * w]))
              - (loss + 1 / t_v) * unit for s in (1, -1)]
    return np.block([[blocks[0], unit / t_v], [unit / t_v, blocks[1]]])


def valley_signal(B, loss, w=w_so, t_v=tau_v, angle=0.0, share=1.0):
    """Steady total S_z; share is the part of the pump entering valley one."""
    source = np.array([0, 0, share, 0, 0, 1 - share])
    s = np.linalg.solve(valley_matrix(B, loss, w, t_v, angle), -source)
    return s[2] + s[5]


def replacement_rate(I):
    return absorbed * I / photon / density


extra = replacement_rate(intensity)
loss = 1 / tau_s + extra
T_z = 1 / loss
T_y = in_plane_lifetime(T_z, w_so, tau_v)
B_half = half_width_formula(g, T_z, T_y)
B_numeric = find_half_width(lambda B: valley_signal(B, loss), 3.0)
assert abs(B_numeric / B_half - 1) < 1e-6
for ratio in (0.5, 2.0, 5.0):
    a = valley_signal(ratio * B_half, loss, share=1.0)
    b = valley_signal(ratio * B_half, loss, share=0.5)
    assert abs(a / b - 1) < 1e-6                     # valley share is irrelevant
    assert abs(a / T_z * (1 + ratio**2) - 1) < 1e-6

B_iso = half_width_formula(g, T_z, T_z)
B_iso_numeric = find_half_width(lambda B: valley_signal(B, loss, w=0.0), 1.0)
assert abs(B_iso_numeric / B_iso - 1) < 1e-6
misread = hbar / (g * muB * B_numeric)

# Slowest spin decay at the half-width field with the steady pump still on
modes = np.linalg.eigvals(valley_matrix(B_half, loss, w_so, tau_v))
slow = modes[np.argmax(modes.real)]
slow_ratio = -slow.real * T_z
assert abs(slow.imag) < 1e-6 * abs(slow.real)
assert abs(slow_ratio - 2) < 0.02

# Pump series: squared width against replacement rate.
# Assumes that recombination removes resident spins at random and that G/n is
# uniform over the probed area. With equal Gaussian pump and probe spots, using
# the peak G/n makes the lifetime come out about a third too short.
strong = 10 * intensity
extra_strong = replacement_rate(strong)
B_strong = find_half_width(
    lambda B: valley_signal(B, 1 / tau_s + extra_strong), 3.0)
slope = (B_strong**2 - B_numeric**2) / (extra_strong - extra)
intercept = B_numeric**2 - slope * extra
tau_recovered = slope / intercept
assert abs(tau_recovered / tau_s - 1) < 0.01
middle = 0.5 * (extra + extra_strong)
B_middle = find_half_width(lambda B: valley_signal(B, 1 / tau_s + middle), 3.0)
assert abs(B_middle**2 / (intercept + slope * middle) - 1) < 1e-3

B_slow_valley = find_half_width(
    lambda B: valley_signal(B, loss, t_v=2 * tau_v), 3.0)

# --- Sizes of neglected effects
states = mass / (2 * np.pi * hbar**2)         # per spin and valley
E_mean = density / (4 * states)               # Fermi energy from mean band edge
E_upper = E_mean - splitting / 2              # measured from upper band edge
assert E_upper > 10 * kB * temperature
mobility = e * tau_v / mass
diffusion = E_mean * tau_v / mass
length = np.sqrt(diffusion * T_z)
nodes, weights = np.polynomial.laguerre.laggauss(12)


def spot_signal(B):
    """Gaussian pump and equal Gaussian probe, profile exp(-r^2/spot^2)."""
    return sum(w * valley_signal(B, loss + diffusion * 2 * u / spot**2)
               for u, w in zip(nodes, weights))


B_spot = find_half_width(spot_signal, 3.0)
tilted = valley_signal(B_half, loss, angle=tilt) / T_z
pumped = extra * T_z
thermal = g * muB * B_half * np.sin(tilt) / (2 * E_mean)

print(f"Density-matrix test: g = {g_test}, T_z = {Tz_test*1e9:.4f} ns, "
      f"T_y = {Ty_test*1e9:.4f} ns")
print(f"  half-width numeric {width_dm*1e3:.4f} mT, "
      f"formula {width_dm_formula*1e3:.4f} mT")
print(f"Random-walk test S_z/S_z(0): {walk:.4f} +- {walk_error:.4f}, "
      f"formula {walk_formula:.4f}")
print(f"Replacement test polarisation: {pool_polarisation:.4f}, "
      f"formula {pool_formula:.4f}")
print("Example: n-type MoS2 monolayer, rough parameters")
print(f"g-factor: {g:.1f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Intrinsic spin lifetime: {tau_s*1e9:.2f} ns")
print(f"Spin splitting: {splitting/e*1e3:.1f} meV")
print(f"Intervalley time: {tau_v*1e12:.2f} ps")
print(f"Electron density: {density*1e-4:.1e} cm^-2")
print(f"Effective mass: {mass/m0:.2f} m0")
print(f"Peak intensity: {intensity*1e-7:.2f} kW/cm^2")
print(f"Absorbed fraction: {absorbed:.2f}")
print(f"Photon energy: {photon/e:.2f} eV")
print(f"Pair generation rate: {extra*density*1e-4:.3e} cm^-2 s^-1")
print(f"Replacement time n/G: {1e9/extra:.1f} ns")
print(f"Internal precession frequency: {w_so*1e-12:.3f} rad/ps")
print(f"Effective T_z: {T_z*1e9:.3f} ns")
print(f"Effective T_y: {T_y*1e12:.4f} ps")
print(f"Geometric-mean lifetime: {np.sqrt(T_z*T_y)*1e12:.2f} ps")
print(f"Half-width, formula: {B_half*1e3:.2f} mT")
print(f"Half-width, six-component solution: {B_numeric*1e3:.2f} mT")
print(f"Half-width without spin-valley coupling: {B_iso*1e3:.3f} mT")
print(f"Lifetime misread by isotropic formula: {misread*1e12:.2f} ps")
for B in (0.05, 0.1, 0.2, 0.5):
    print(f"S_z/S_z(0) at {B*1e3:.0f} mT: {valley_signal(B, loss)/T_z:.4f}")
print(f"Slow decay rate at half-width times T_z: {slow_ratio:.4f}")
print(f"Half-width at {strong*1e-7:.1f} kW/cm^2: {B_strong*1e3:.2f} mT")
print(f"Replacement time at that intensity: {1e9/extra_strong:.2f} ns")
print(f"Half-width extrapolated to zero pump: {np.sqrt(intercept)*1e3:.2f} mT")
print(f"Spin lifetime from pump series, uniform G/n: {tau_recovered*1e9:.3f} ns")
print(f"Half-width if intervalley time is {2*tau_v*1e12:.1f} ps: "
      f"{B_slow_valley*1e3:.2f} mT")
print("Neglected effects (transport bounds assume valley changes randomise direction)")
print(f"Fermi energy above mean band edge: {E_mean/e*1e3:.2f} meV")
print(f"Fermi energy above upper band edge: {E_upper/e*1e3:.2f} meV")
print(f"Splitting / Fermi energy: {splitting/E_mean:.3f}")
print(f"Broadening hbar/tau_v: {hbar/tau_v/e*1e3:.2f} meV")
print(f"Broadening / Fermi energy: {hbar/tau_v/E_mean:.3f}")
print(f"Thermal energy at 5 K: {kB*temperature/e*1e3:.3f} meV")
print(f"Thermal energy at 300 K: {kB*300/e*1e3:.2f} meV")
print(f"Mobility upper bound: {mobility*1e4:.0f} cm^2/Vs")
print(f"Diffusion constant upper bound: {diffusion*1e4:.2f} cm^2/s")
print(f"Spin diffusion length upper bound: {length*1e6:.2f} um")
print(f"Spot radius (1/e): {spot*1e6:.0f} um")
print(f"Width change by diffusion: {100*(B_spot/B_half-1):.2f} %")
print(f"S_z/S_z(0) at half-width, field tilted {np.degrees(tilt):.0f} deg: "
      f"{tilted:.5f}")
print(f"Pumped polarisation at B = 0, upper bound: {pumped:.4f}")
print(f"Thermal z polarisation at that tilt: {thermal:.2e}")
print("verified")
```

Running it gives:

```
Density-matrix test: g = -0.44, T_z = 1.2500 ns, T_y = 0.7143 ns
  half-width numeric 27.3505 mT, formula 27.3505 mT
Random-walk test S_z/S_z(0): 0.5058 +- 0.0011, formula 0.5030
Replacement test polarisation: 0.3309, formula 0.3333
Example: n-type MoS2 monolayer, rough parameters
g-factor: 2.0
Temperature: 5 K
Intrinsic spin lifetime: 3.00 ns
Spin splitting: 3.0 meV
Intervalley time: 0.10 ps
Electron density: 1.0e+13 cm^-2
Effective mass: 0.45 m0
Peak intensity: 0.50 kW/cm^2
Absorbed fraction: 0.05
Photon energy: 1.90 eV
Pair generation rate: 8.213e+19 cm^-2 s^-1
Replacement time n/G: 121.8 ns
Internal precession frequency: 4.558 rad/ps
Effective T_z: 2.928 ns
Effective T_y: 0.9625 ps
Geometric-mean lifetime: 53.08 ps
Half-width, formula: 107.11 mT
Half-width, six-component solution: 107.11 mT
Half-width without spin-valley coupling: 1.942 mT
Lifetime misread by isotropic formula: 53.08 ps
S_z/S_z(0) at 50 mT: 0.8211
S_z/S_z(0) at 100 mT: 0.5343
S_z/S_z(0) at 200 mT: 0.2229
S_z/S_z(0) at 500 mT: 0.0439
Slow decay rate at half-width times T_z: 2.0006
Half-width at 5.0 kW/cm^2: 118.13 mT
Replacement time at that intensity: 12.18 ns
Half-width extrapolated to zero pump: 105.81 mT
Spin lifetime from pump series, uniform G/n: 3.001 ns
Half-width if intervalley time is 0.2 ps: 151.46 mT
Neglected effects (transport bounds assume valley changes randomise direction)
Fermi energy above mean band edge: 26.60 meV
Fermi energy above upper band edge: 25.10 meV
Splitting / Fermi energy: 0.113
Broadening hbar/tau_v: 6.58 meV
Broadening / Fermi energy: 0.247
Thermal energy at 5 K: 0.431 meV
Thermal energy at 300 K: 25.85 meV
Mobility upper bound: 391 cm^2/Vs
Diffusion constant upper bound: 10.40 cm^2/s
Spin diffusion length upper bound: 1.74 um
Spot radius (1/e): 20 um
Width change by diffusion: 0.74 %
S_z/S_z(0) at half-width, field tilted 2 deg: 0.50030
Pumped polarisation at B = 0, upper bound: 0.0240
Thermal z polarisation at that tilt: 8.13e-06
verified
```
